# Why a Higher C/Si Ratio Suppresses Nitrogen and Promotes Aluminium in SiC: test program

```python
"""Site competition in SiC epitaxy: N competes with C, Al competes with Si.

Result under test: a higher C/Si supply ratio raises the carbon pressure and
lowers the silicon pressure at the growing surface, so that
    x_N  = A_N  P_N  / (p_C  + A_N  R/H_N)   falls if A_N H_C/H_N < 1,
    x_Al = A_Al P_Al / (p_Si + A_Al R/H_Al)  rises if A_Al H_Si/H_Al < 1.
P: supplied pressure; p: surface pressure; H: transport rate per site and
pressure; b: Langmuir constant; nu: burial rate constant; s: relative burial
rate of a dopant; A = s b_dopant/b_host; R: growth rate in bilayers per time;
x: dopant fraction on its own sublattice in the solid.
Species order in arrays: C, Si, N, Al.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import null_space
from scipy.optimize import brentq, root


def host_state(P_C, P_Si, H_C, H_Si, b_C, b_Si, nu, back=0.0):
    """Surface pressures and growth rate from transport and burial balance."""
    def pressures(rate):
        return P_C - rate / H_C, P_Si - rate / H_Si

    def mismatch(rate):
        p_C, p_Si = pressures(rate)
        vacant = 1 / ((1 + b_C * p_C) * (1 + b_Si * p_Si))
        return rate - nu * vacant * (b_C * p_C * b_Si * p_Si - back)

    top = min(H_C * P_C, H_Si * P_Si)
    rate = brentq(mismatch, 0, top, xtol=1e-14 * top, rtol=1e-14)
    return (*pressures(rate), rate)


def dopant_fraction(A, P_dopant, p_host, rate, H_dopant):
    return A * P_dopant / (p_host + A * rate / H_dopant)


def full_steady_state(P, H, b, s, nu, a):
    """Solve all eight gas and site rate equations, without fast exchange."""
    P, H, b, s = map(np.asarray, (P, H, b, s))
    partner = np.array([1, 0, 1, 0])
    host = np.array([0, 1, 0, 1])

    def burial(theta):
        return s * nu * theta * theta[partner]

    def residual(y):
        """Imbalance relative to a p for each site, to H P for each gas."""
        p, theta = np.exp(y[:4]), np.exp(y[4:])
        vacant_C = 1 - theta[0] - theta[2]
        vacant_Si = 1 - theta[1] - theta[3]
        vacant = np.array([vacant_C, vacant_Si, vacant_C, vacant_Si])
        site = vacant - theta / (b * p) - burial(theta) / (a * p)
        gas = 1 - p / P - burial(theta) / (H * P)
        return np.concatenate([site, gas])

    p_C, p_Si, _ = host_state(P[0], P[1], H[0], H[1], b[0], b[1], nu)
    p0 = np.array([p_C, p_Si, 0.9 * P[2], 0.9 * P[3]])
    theta0 = b * p0 / (1 + (b * p0)[host])
    sol = root(residual, np.log(np.concatenate([p0, theta0])),
               method="hybr", options={"xtol": 1e-12, "maxfev": 5000})
    assert np.max(np.abs(residual(sol.x))) < 1e-8
    theta = np.exp(sol.x[4:])
    flux = burial(theta)
    return np.exp(sol.x[:4]), flux[0], flux[2] / flux[0], flux[3] / flux[1]


# --- Langmuir occupation from the stationary state of a site's rate matrix ---
ads, des = np.array([1.7, 0.4]), np.array([0.9, 2.3])
rate_matrix = np.array([[-ads.sum(), des[0], des[1]],
                        [ads[0], -des[0], 0], [ads[1], 0, -des[1]]])
stationary = null_space(rate_matrix)[:, 0]
stationary /= stationary.sum()
assert np.allclose(stationary[1:], ads / des / (1 + np.sum(ads / des)))

# --- Closed dopant formulas against the complete rate equations --------------
P = [3.0, 2.0, 1e-7, 1e-7]
H = [1.3, 0.8, 1.1, 0.6]
b = [0.5, 0.7, 0.1, 0.2]
s = [1.0, 1.0, 0.6, 1.5]
p_full, R_full, xN_full, xAl_full = full_steady_state(P, H, b, s, 10.0, 1e6)
p_C, p_Si, R = host_state(P[0], P[1], H[0], H[1], b[0], b[1], 10.0)
xN = dopant_fraction(s[2] * b[2] / b[0], P[2], p_C, R, H[2])
xAl = dopant_fraction(s[3] * b[3] / b[1], P[3], p_Si, R, H[3])
assert np.allclose([p_full[0], p_full[1], R_full, xN_full, xAl_full],
                   [p_C, p_Si, R, xN, xAl], rtol=1e-4, atol=0)

# --- Response of the surface pressures, by finite differences ----------------
step = 1e-4
plus = host_state(P[0] + step, P[1], H[0], H[1], b[0], b[1], 10.0)
minus = host_state(P[0] - step, P[1], H[0], H[1], b[0], b[1], 10.0)
slopes = (np.array(plus[:2]) - np.array(minus[:2])) / (2 * step)
th_C, th_Si = b[0] * p_C / (1 + b[0] * p_C), b[1] * p_Si / (1 + b[1] * p_Si)
R_C = 10.0 * th_Si * b[0] / (1 + b[0] * p_C)**2
R_S = 10.0 * th_C * b[1] / (1 + b[1] * p_Si)**2
D = H[0] * H[1] + H[1] * R_C + H[0] * R_S
assert np.allclose(slopes, [H[0] * (H[1] + R_S) / D, -H[0] * R_C / D],
                   rtol=1e-5)

# --- Signs for both ways of raising C/Si, over many parameter sets -----------
rng = np.random.default_rng(4)
for _ in range(200):
    PC, PS, HC, HS, HN, HA, bC, bS, nu_t = 10**rng.uniform(-1, 1, 9)
    A_N = rng.uniform(0.01, 0.95) * HN / HC
    A_Al = rng.uniform(0.01, 0.95) * HA / HS
    fractions = []
    for fC, fS in ((1, 1), (1.5, 1), (1, 1 / 1.5)):
        pc, ps, rr = host_state(fC * PC, fS * PS, HC, HS, bC, bS, nu_t)
        fractions.append((dopant_fraction(A_N, 1, pc, rr, HN),
                          dopant_fraction(A_Al, 1, ps, rr, HA)))
    for changed in fractions[1:]:
        assert changed[0] < fractions[0][0] and changed[1] > fractions[0][1]

# --- The aluminium trend reverses when Al is captured too strongly -----------
for A_test, sign in ((0.3, 1), (3.0, -1)):
    x_pair = [full_steady_state([carbon, 2.0, 1e-7, 1e-7], [1.0] * 4,
                                [0.5, 0.5, 0.1, 0.5 * A_test], [1.0] * 4,
                                10.0, 1e6)[3] for carbon in (2.0, 3.0)]
    assert sign * (x_pair[1] - x_pair[0]) > 0

# --- Low-coverage quadratic and fast-burial scaling --------------------------
b_low = 1e-4
kappa, excess = 5.0, 0.7
quadratic = max(np.roots([kappa, kappa * excess + 1, -1.0]).real)
low = host_state(1 + excess, 1.0, 1.0, 1.0, b_low, b_low, kappa / b_low**2)
assert abs(low[1] / quadratic - 1) < 1e-3
fast2 = host_state(2.0, 1.0, 1.0, 1.0, b_low, b_low, 1e5 / b_low**2)
fast3 = host_state(3.0, 1.0, 1.0, 1.0, b_low, b_low, 1e5 / b_low**2)
assert abs(fast3[0] / fast2[0] - 2) < 2e-3
assert abs(fast2[1] / fast3[1] - 2) < 2e-3

# --- Worked example: rough regime of hot-wall 4H-SiC epitaxy -----------------
T = 1900.0                         # K
P_Si, P_N, P_Al = 0.02, 2e-3, 2e-7  # Torr
h_gas = 100.0                      # cm/s
b_host, nu = 20.0, 1000.0          # 1/Torr, 1/s
A_N, A_Al = 1e-7, 1e-3
a_lat, c_lat = 3.1, 10.0           # angstrom, rough 4H cell
area = np.sqrt(3) / 2 * a_lat**2   # angstrom^2 per site
bilayer = c_lat / 4                # angstrom
site_density = 1e24 / (area * bilayer)       # cm^-3 per sublattice
torr = const.torr
kT = const.k * T
Hx = h_gas * 1e-2 * torr / kT * area * 1e-20  # 1/(s Torr)
mass = 28 * const.atomic_mass
impinge = torr / np.sqrt(2 * np.pi * mass * kT) * area * 1e-20
to_um_h = bilayer * 1e-4 * 3600


def example(ratio, silicon=P_Si, H_C=Hx, burial=nu):
    pc, ps, rr = host_state(ratio * silicon, silicon, H_C, Hx,
                            b_host, b_host, burial)
    return (pc, ps, rr, site_density * dopant_fraction(A_N, P_N, pc, rr, Hx),
            site_density * dopant_fraction(A_Al, P_Al, ps, rr, Hx))


print(f"Temperature: {T:.0f} K")
print(f"Supplied Si, N, Al pressures: {P_Si:.3g}, {P_N:.3g}, {P_Al:.3g} Torr")
print(f"Gas transfer velocity: {h_gas:.0f} cm/s")
print(f"Langmuir constant of C and of Si: {b_host:.0f} 1/Torr")
print(f"Burial rate constant nu: {nu:.0f} 1/s")
print(f"Selectivities A_N, A_Al: {A_N:.1e}, {A_Al:.1e} (no unit)")
print(f"Rough cell a, c: {a_lat}, {c_lat} angstrom")
print(f"Bilayer height: {bilayer:.2f} angstrom")
print(f"Sites per sublattice: {site_density:.3e} cm^-3")
print(f"Transport rate H per site: {Hx:.1f} 1/(s Torr)")
ratios = (0.5, 0.75, 1.0, 1.5, 2.0, 3.0)
table = {r: example(r) for r in ratios}
for r, (pc, ps, rr, n_N, n_Al) in table.items():
    print(f"C/Si={r:.2f}: p_C={pc:.5f} Torr, p_Si={ps:.5f} Torr, "
          f"growth={rr * to_um_h:.2f} um/h, N={n_N:.2e} cm^-3, "
          f"Al={n_Al:.2e} cm^-3")
values = np.array([table[r] for r in ratios])
assert np.all(np.diff(values[:, 3]) < 0) and np.all(np.diff(values[:, 4]) > 0)


def factors(low_state, high_state):
    return high_state[3] / low_state[3], high_state[4] / low_state[4]


base = factors(table[0.5], table[2.0])
print("Factors below: value at C/Si=2 over value at C/Si=0.5 (no unit)")
print(f"Model: N factor {base[0]:.4f}, Al factor {base[1]:.3f}")
print(f"Model: N falls {1 / base[0]:.1f}-fold, Al rises {base[1]:.1f}-fold")

# Switching off host consumption isolates the cause of the aluminium trend.
idle = factors(example(0.5, burial=nu * 1e-4), example(2.0, burial=nu * 1e-4))
assert abs(idle[0] - 0.25) < 0.01 and abs(idle[1] - 1) < 0.01
print(f"Burial slowed 10^4-fold: N factor {idle[0]:.4f}, "
      f"Al factor {idle[1]:.4f}")

removed = factors(table[1.0], example(2.0, silicon=P_Si / 2))
assert removed[0] < 1 < removed[1]
print(f"Si supply halved from C/Si=1 at fixed C: N factor {removed[0]:.3f}, "
      f"Al factor {removed[1]:.3f}")

# --- Sizes of neglected effects ----------------------------------------------
full = {}
for r in (0.5, 2.0):
    full[r] = full_steady_state(
        [r * P_Si, P_Si, P_N, P_Al], [Hx] * 4,
        [b_host, b_host, A_N * b_host, A_Al * b_host], [1.0] * 4, nu, impinge)
    dN = full[r][2] * site_density / table[r][3] - 1
    dAl = full[r][3] * site_density / table[r][4] - 1
    print(f"Finite exchange, C/Si={r}: N change {100 * dN:+.1f} %, "
          f"Al change {100 * dAl:+.1f} %")
exchange = (full[2.0][2] / full[0.5][2], full[2.0][3] / full[0.5][3])
assert exchange[0] < 1 < exchange[1]
print(f"Impingement rate per site (unit sticking): {impinge:.2e} 1/(s Torr)")
print(f"Finite exchange: N factor {exchange[0]:.4f}, "
      f"Al factor {exchange[1]:.3f}")

uneven = factors(example(0.5, H_C=1.2 * Hx), example(2.0, H_C=1.2 * Hx))
assert uneven[0] < 1 < uneven[1]
print(f"C transport 20 % faster: N factor {uneven[0]:.4f}, "
      f"Al factor {uneven[1]:.3f}")

etch_um_h = 0.5
etch = etch_um_h / to_um_h
z0 = b_host * etch / Hx            # b times pressure when only etching occurs
back = z0**2 + etch / nu * (1 + z0)**2
etched = [host_state(r * P_Si, P_Si, Hx, Hx, b_host, b_host, nu, back)
          for r in (0.5, 2.0)]
assert etched[1][0] > etched[0][0] and etched[1][1] < etched[0][1]
print(f"Assumed etch rate without sources: {etch_um_h} um/h")
print(f"Host pressures, model: p_C rises {table[2.0][0] / table[0.5][0]:.2f}"
      f"-fold, p_Si falls {table[0.5][1] / table[2.0][1]:.2f}-fold")
print(f"Host pressures, with etching: p_C rises "
      f"{etched[1][0] / etched[0][0]:.2f}-fold, p_Si falls "
      f"{etched[0][1] / etched[1][1]:.2f}-fold")

depletion = A_Al * table[2.0][2] / (Hx * table[2.0][1])
print(f"Al depletion term A_Al R/(H p_Si) at C/Si=2: {100 * depletion:.2f} %")

gap_hot, m_e, m_h = 2.6, 0.8, 1.0   # eV, electron masses; rough values


def band_density(m, temperature):
    thermal = 2 * np.pi * m * const.m_e * const.k * temperature / const.h**2
    return 2 * thermal**1.5 * 1e-6


n_i = np.sqrt(band_density(m_e, T) * band_density(m_h, T)) \
    * np.exp(-gap_hot * const.e / (2 * kT))
largest = max(table[0.5][3], table[3.0][4])
fermi_factor = np.exp(np.arcsinh(largest / (2 * n_i)))
print(f"Rough hot gap {gap_hot} eV; masses {m_e}, {m_h} electron masses")
print(f"Intrinsic carrier density at growth: {n_i:.2e} cm^-3")
print(f"Largest dopant density in table: {largest:.2e} cm^-3")
print(f"Largest Fermi-level factor: {fermi_factor:.3f} (no unit)")

E_A, T_use, degeneracy = 0.2, 300.0, 4
N_Al = table[2.0][4]
n_1 = band_density(m_h, T_use) / degeneracy \
    * np.exp(-E_A * const.e / (const.k * T_use))
holes = brentq(lambda p: p**2 - n_1 * (N_Al - p), 0, N_Al)
print(f"Rough Al acceptor level: {E_A} eV; degeneracy {degeneracy}")
print(f"Holes at {T_use:.0f} K for C/Si=2, no donors: {holes:.2e} cm^-3")
print(f"Ionized Al fraction at {T_use:.0f} K: {100 * holes / N_Al:.0f} %")

print("ALL CHECKS PASSED")
```

It prints:

```
Temperature: 1900 K
Supplied Si, N, Al pressures: 0.02, 0.002, 2e-07 Torr
Gas transfer velocity: 100 cm/s
Langmuir constant of C and of Si: 20 1/Torr
Burial rate constant nu: 1000 1/s
Selectivities A_N, A_Al: 1.0e-07, 1.0e-03 (no unit)
Rough cell a, c: 3.1, 10.0 angstrom
Bilayer height: 2.50 angstrom
Sites per sublattice: 4.806e+22 cm^-3
Transport rate H per site: 423.0 1/(s Torr)
C/Si=0.50: p_C=0.00107 Torr, p_Si=0.01107 Torr, growth=3.40 um/h, N=9.03e+15 cm^-3, Al=8.68e+14 cm^-3
C/Si=0.75: p_C=0.00223 Torr, p_Si=0.00723 Torr, growth=4.86 um/h, N=4.31e+15 cm^-3, Al=1.33e+15 cm^-3
C/Si=1.00: p_C=0.00442 Torr, p_Si=0.00442 Torr, growth=5.93 um/h, N=2.18e+15 cm^-3, Al=2.17e+15 cm^-3
C/Si=1.50: p_C=0.01204 Torr, p_Si=0.00204 Torr, growth=6.84 um/h, N=7.99e+14 cm^-3, Al=4.68e+15 cm^-3
C/Si=2.00: p_C=0.02135 Torr, p_Si=0.00135 Torr, growth=7.10 um/h, N=4.50e+14 cm^-3, Al=7.01e+15 cm^-3
C/Si=3.00: p_C=0.04091 Torr, p_Si=0.00091 Torr, growth=7.27 um/h, N=2.35e+14 cm^-3, Al=1.03e+16 cm^-3
Factors below: value at C/Si=2 over value at C/Si=0.5 (no unit)
Model: N factor 0.0499, Al factor 8.071
Model: N falls 20.0-fold, Al rises 8.1-fold
Burial slowed 10^4-fold: N factor 0.2499, Al factor 1.0009
Si supply halved from C/Si=1 at fixed C: N factor 0.399, Al factor 4.128
Finite exchange, C/Si=0.5: N change +0.3 %, Al change +0.1 %
Finite exchange, C/Si=2.0: N change +0.1 %, Al change +0.2 %
Impingement rate per site (unit sticking): 1.27e+05 1/(s Torr)
Finite exchange: N factor 0.0498, Al factor 8.084
C transport 20 % faster: N factor 0.0569, Al factor 7.681
Assumed etch rate without sources: 0.5 um/h
Host pressures, model: p_C rises 20.05-fold, p_Si falls 8.18-fold
Host pressures, with etching: p_C rises 16.46-fold, p_Si falls 7.59-fold
Al depletion term A_Al R/(H p_Si) at C/Si=2: 1.38 %
Rough hot gap 2.6 eV; masses 0.8, 1.0 electron masses
Intrinsic carrier density at growth: 1.21e+17 cm^-3
Largest dopant density in table: 1.03e+16 cm^-3
Largest Fermi-level factor: 1.044 (no unit)
Rough Al acceptor level: 0.2 eV; degeneracy 4
Holes at 300 K for C/Si=2, no donors: 3.22e+15 cm^-3
Ionized Al fraction at 300 K: 46 %
ALL CHECKS PASSED
```
